## Time to open an aluminium pad or line by anodic leakage

**Result.** A constant leakage current $I$ whose entire charge dissolves aluminium as Al³⁺ removes a metal volume $V$ in the time

$$t_F=\frac{3F\rho V}{MI}=\frac{\kappa V}{I},\qquad \kappa=\frac{3F\rho}{M}=\frac{3e\rho}{m}. \tag{1}$$

Here $\rho$ is the density, $M$ the molar mass, $m$ the atomic mass, and $\kappa$ the charge per dissolved volume. $V$ is the volume that has gone when the conductor opens. For a line of cross-section $A$ dissolved over a length $L$, $V=AL$.

### Model for the limits

A pad of thickness $d$ lies on an inert substrate under an inert cover with a circular window of radius $a$. The metal extends at least $d$ beyond the window's rim. All exposed metal recedes at the same normal speed. This speed is the sum of a part driven by $I$ and a constant part $v$, which is corrosion without external current. The pad counts as open when the recession depth reaches $d$. Then

$$t=\int_0^d\frac{\kappa S(x)\,dx}{I+\kappa vS(x)},\qquad S(x)=\pi a^2+\pi^2ax+2\pi x^2, \tag{2}$$

$$V=\int_0^d S\,dx=\pi a^2d+\frac{\pi^2}{2}ad^2+\frac{2\pi}{3}d^3. \tag{3}$$

For $v=0$, equation (2) becomes (1).

### Dimensional analysis

The six quantities $t,\kappa,I,d,a,v$ contain three independent dimensions: charge, length and time. They therefore form three groups,

$$\frac{tI}{\kappa d^3}=f(\alpha,\beta),\qquad \alpha=\frac ad,\qquad \beta=\frac{\kappa vd^2}{I}.$$

Density and molar mass enter through $\kappa\propto\rho/M$. At $v=0$, $\beta$ vanishes and $t\propto\rho/(MI)$ for every window. Scaling $a$ and $d$ together by $\lambda$ then multiplies $t$ by $\lambda^3$.

### Small and large regimes

Define

$$A_1=\int_0^d\frac{dx}{S},\qquad A_2=\int_0^dS^2dx,\qquad I_a=\pi\kappa va^2,\qquad \ell=\sqrt{\frac{I}{2\pi\kappa v}}.$$

Each row holds the other parameters fixed, with $a,v,I>0$ unless the row takes that parameter to zero.

| Regime | Time with its leading correction |
|---|---|
| $I$ large, $v$ small or $\kappa$ small | $\dfrac{\kappa V}{I}-\dfrac{\kappa^2vA_2}{I^2}$ |
| $I$ small, $v$ large or $\kappa$ large | $\dfrac dv-\dfrac{IA_1}{\kappa v^2}$ |
| $d$ small | $\dfrac{\pi\kappa a^2d}{I+I_a}+\dfrac{\pi^2\kappa Iad^2}{2(I+I_a)^2}$ |
| $d$ large | $\dfrac dv-\dfrac Iv\displaystyle\int_0^\infty\frac{dx}{I+\kappa vS}$ |
| $a$ small | $\dfrac1v\left(d-\ell\arctan\dfrac d\ell\right)+\dfrac{\pi a}{4v}\dfrac{d^2}{\ell^2+d^2}$ |
| $a$ large | $\dfrac dv-\dfrac{Id}{\pi\kappa v^2a^2}$ |

The two integrals are, with $q=\sqrt{\pi^2-8}$,

$$A_1=\frac{1}{\pi qa}\ln\frac{[4d+(\pi-q)a](\pi+q)}{[4d+(\pi+q)a](\pi-q)},$$

$$A_2=\pi^2\left[a^4d+\pi a^3d^2+\frac{\pi^2+4}{3}a^2d^3+\pi ad^4+\frac45d^5\right].$$

For a point window, $a=0$, $A_1$ diverges. The correction at small current is then $-\pi\ell/(2v)$, proportional to $\sqrt I$ instead of $I$.

### Crossovers

A crossover is the point where two leading terms are equal.

- **Current or corrosion.** $\kappa V/I=d/v$ gives $I^*=\kappa vV/d$. At fixed $I$, the same equality gives $v^*=Id/(\kappa V)$ and $\kappa^*=Id/(vV)$.
- **Window shape at $v=0$.** The first term of (3) is the largest for $a>\pi d/2$, where the limit $a\gg d$ gives $t\propto a^2d$. The last is the largest for $a<4d/(3\pi)$, where the limit $a\to0$ gives $t\propto d^3$. Between these radii the rim term, proportional to $ad^2$, is the largest.
- **Wide window with corrosion.** $\pi\kappa a^2d/I=d/v$ gives $a^*=\sqrt{I/(\pi\kappa v)}=\sqrt2\,\ell$.
- **Thickness under a point window.** The cubic law $2\pi\kappa d^3/(3I)$ meets $d/v$ at $d^*=\sqrt3\,\ell$.

Across the current crossover, the time obeys the bound

$$t\le\left(\frac{I}{\kappa V}+\frac vd\right)^{-1}. \tag{4}$$

At $I=I^*$ the pad therefore opens in at most half of $d/v$.

### Numbers for a power MOSFET source pad

The pad is 3 µm thick and the leakage is 100 nA. The atomic mass is 26.98 amu. The model takes an assumed density of 2.7 g/cm³, an assumed window radius of 500 µm and an assumed corrosion speed of 10⁻¹³ m/s. These give $\kappa=$ 29.0 C/mm³ and $V=$ 0.00238 mm³. The times are results of this model.

| Case | Time to open |
|---|---|
| Equation (1), $v=0$ | 7.97 days |
| Equation (2), with corrosion | 7.80 days |
| Equation (2), leakage reduced to 1 nA | 242 days |
| Corrosion alone, $d/v$ | 347 days |
| Window radius equal to $d$, $v=0$ | 79.5 s |
| Point window, $v=0$ | 16.4 s |

The crossover current is $I^*=$ 2.30 nA, below the stated leakage and above the reduced one. The window lies on the wide side of the shape crossover at $\pi d/2=$ 4.71 µm. At the stated leakage, corrosion takes over as the window grows past $a^*=$ 3.31 mm.

### Proofs

**Faraday's law.** The volume $V$ contains $\rho V/m$ atoms, and each gives up three electrons. The charge is $3e\rho V/m=\kappa V$. Division by the constant current gives (1), and $F/M=e/m$ connects its two forms.

**Geometry.** At uniform normal speed, a recession depth $x$ removes the metal within distance $x$ of the window disc. At a depth $z$ below the cover this region is a disc of radius $a+\sqrt{x^2-z^2}$. Its volume is

$$\int_0^x\pi\left(a+\sqrt{x^2-z^2}\right)^2dz=\pi a^2x+\frac{\pi^2}{2}ax^2+\frac{2\pi}{3}x^3.$$

The derivative with respect to $x$ is the exposed area $S(x)$, and $x=d$ gives (3).

**Rate.** In a time $dt$ the removed volume is $S\,dx=(I/\kappa+vS)\,dt$. Solving for $dt$ and integrating from $0$ to $d$ gives (2).

**Current and corrosion limits.** Let $g=\kappa S/(I+\kappa vS)$ be the integrand. For $\kappa vS\ll I$ and for $\kappa vS\gg I$, respectively, the geometric series gives

$$g=\frac{\kappa S}{I}-\frac{\kappa^2vS^2}{I^2}+\dots,\qquad g=\frac1v-\frac{I}{\kappa v^2S}+\dots$$

Integration yields the first two rows of the table. For large $a$, $S\to\pi a^2$ turns the second series into the last row.

**Thickness limits.** At $x=0$, $g=\pi\kappa a^2/(I+I_a)$ and $dg/dx=\pi^2\kappa Ia/(I+I_a)^2$. Integrating this linear expansion gives the row for small $d$. For large $d$, write $g=1/v-(I/v)/(I+\kappa vS)$. The integral of the second term converges because $S$ grows as $x^2$.

**Small window.** At $a=0$, $S=2\pi x^2$ and $g=\dfrac1v\left(1-\dfrac{\ell^2}{\ell^2+x^2}\right)$, which integrates to the arctangent law. The term linear in $a$ is

$$a\int_0^d\frac{\pi^2\kappa Ix\,dx}{(I+2\pi\kappa vx^2)^2}=\frac{\pi a}{4v}\frac{d^2}{\ell^2+d^2}.$$

For $d\ll\ell$ the arctangent law becomes $d^3/(3v\ell^2)=2\pi\kappa d^3/(3I)$. For $\ell\ll d$ it becomes $d/v-\pi\ell/(2v)$.

**Bound.** As a function of $S$, $g$ has the second derivative $-2\kappa^2vI/(I+\kappa vS)^3\le0$. Jensen's inequality then bounds the mean of $g$ over the thickness by its value at the mean area $V/d$:

$$t\le d\,\frac{\kappa V/d}{I+\kappa vV/d},$$

which is (4).